# Releasing one displaced atom in an infinite harmonic chain: verification in Python

```python
# Result under test: in an infinite harmonic chain with atom 0 displaced by d
# and released at rest, u_n(t) = d*J_{2n}(tau), tau = omega_max*t.
# Front: u_n/d -> N^(-1/3) Ai(2(n-N)/N^(1/3)), N = c*t/a = tau/2.
# Fixed n, late times: u_n/d -> (-1)^n sqrt(2/(pi tau)) cos(tau - pi/4).
# m mass, K spring constant, a spacing, c sound speed, k wavenumber times a.
import numpy as np
from scipy.constants import atomic_mass, pi
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, airy, expit, factorial, jv

mass_u, K, a, d = 50.0, 20.0, 0.25e-9, 5e-12
m = mass_u * atomic_mass
omega_max = 2 * np.sqrt(K / m)
c = np.sqrt((K * a) / (m / a))       # continuum: sqrt(stiffness/density)

# Newtonian motion of a finite chain with fixed ends, by diagonalization
half = 300
size = 2 * half + 1
dyn = (K / m) * (2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1))
eigenvalues, modes = eigh(dyn)
frequencies = np.sqrt(eigenvalues)


def lattice(n, tau):
    """u_n/d of the finite chain at time tau/omega_max."""
    weights = modes[half + n] * modes[half]
    return weights @ np.cos(frequencies * (tau / omega_max))


def zone_sum(n, tau, window=None):
    """u_n/d as an average over Brillouin-zone wavenumbers."""
    points = 4 * (int(tau) + abs(n)) + 256
    k = 2 * pi * np.arange(points) / points - pi
    values = np.cos(k * n) * np.cos(tau * np.sin(k / 2))
    if window is not None:
        values = values * window(k)
    return values.mean()


def first_crest(motion, n):
    """Time tau and height of the first maximum at site n."""
    found = minimize_scalar(lambda tau: -motion(n, tau), method="bounded",
                            bounds=(2 * n, 2 * n + 2.2 * n ** (1 / 3)),
                            options={"xatol": 1e-7})
    return found.x, -found.fun


def airy_front(n, tau):
    N = tau / 2
    return N ** (-1 / 3) * airy(2 * (n - N) / N ** (1 / 3))[0]


# Bessel solution against the equations of motion
sites = np.arange(-250, 251)
bessel_error = 0.0
for t in (1e-12, 5e-12, 10e-12):
    tau = omega_max * t
    motion = np.array([lattice(n, tau) for n in sites])
    bessel_error = max(bessel_error, np.abs(motion - jv(2 * sites, tau)).max())
assert bessel_error < 1e-9

# Precursor at short times
precursor = 0.2 ** 6 / factorial(6)
assert abs(zone_sum(3, 0.4) / precursor - 1) < 0.01

# Stationary phase between the centre and the front
n, tau = 60, 300.0
S = np.sqrt(tau ** 2 - 4 * n ** 2)
envelope = np.sqrt(2 / (pi * S))
interior = envelope * np.cos(S - 2 * n * np.arccos(2 * n / tau) - pi / 4)
assert abs(zone_sum(n, tau) - interior) < 0.005 * envelope

# First correction to the Airy front, at fixed scaled distance z
for z in (-1.0, 1.0):
    n = 3200
    tau = brentq(lambda x: 2 * n - x - z * (x / 2) ** (1 / 3), n, 4 * n,
                 xtol=1e-10)
    ai, aip = airy(z)[:2]
    predicted = -(4 * z * ai + z ** 2 * aip) / 30
    measured = tau * (zone_sum(n, tau) - airy_front(n, tau))
    assert abs(measured / predicted - 1) < 0.03

# Airy profile near the front when c*t = 100 a
front_site = 100
tau_front = omega_max * front_site * a / c
near = range(94, 107)
front_error = max(abs(lattice(n, tau_front) - airy_front(n, tau_front))
                  for n in near)
assert front_error < 2e-3

# First crest: delay, height and their power laws from the lattice motion
zeros = ai_zeros(1)
z1, ai_max = zeros[1][0], zeros[2][0]
tau_crest, height = first_crest(lattice, front_site)
delay_formula = -z1 * front_site ** (1 / 3)
height_formula = ai_max * front_site ** (-1 / 3)
assert abs((tau_crest - tau_front) / delay_formula - 1) < 0.01
assert abs(height / height_formula - 1) < 0.01
fit_sites = np.array([35, 50, 70, 100, 140])
crests = np.array([first_crest(lattice, int(n)) for n in fit_sites])
height_power = np.polyfit(np.log(fit_sites), np.log(crests[:, 1]), 1)[0]
delay_power = np.polyfit(np.log(fit_sites),
                         np.log(crests[:, 0] - 2 * fit_sites), 1)[0]
assert abs(height_power + 1 / 3) < 0.01
assert abs(delay_power - 1 / 3) < 0.01

# Crest speed far out approaches the sound speed from below
tau_near = first_crest(zone_sum, 2000)[0]
tau_far = first_crest(zone_sum, 4000)[0]
crest_speed = 2000 * a * omega_max / (tau_far - tau_near)
assert 0.998 < crest_speed / c < 1

# Local decay: power law of the extrema of atom 0
times = np.arange(40, 300, 0.05)
swing = np.abs((modes[half] ** 2) @ np.cos(
    np.outer(frequencies / omega_max, times)))
peaks = np.where((swing[1:-1] > swing[:-2]) & (swing[1:-1] > swing[2:]))[0] + 1
local_power = np.polyfit(np.log(times[peaks]), np.log(swing[peaks]), 1)[0]
assert abs(local_power + 0.5) < 2e-3

# Late-time law with its first correction, at site 3
n, tau = 3, 2000.0
envelope = np.sqrt(2 / (pi * tau))
leading = (-1) ** n * envelope * np.cos(tau - pi / 4)
correction = -envelope * (16 * n ** 2 - 1) / (8 * tau) * np.sin(
    tau - n * pi - pi / 4)
assert abs(zone_sum(n, tau) - leading) < 0.01 * envelope
assert abs(zone_sum(n, tau) - leading - correction) < 1e-4 * envelope


# Smooth division of the zone: 1 for |k| < 1, 0 for |k| > 2
def long_waves(k):
    x = np.clip(np.abs(k) - 1, 1e-9, 1 - 1e-9)
    return expit(1 / x - 1 / (1 - x))


tau_split = 400.0
centre_full = zone_sum(0, tau_split)
centre_long = zone_sum(0, tau_split, long_waves)
edge_full = zone_sum(200, tau_split)
edge_long = zone_sum(200, tau_split, long_waves)
assert abs(centre_long) < 1e-4 < abs(centre_full)
assert abs(edge_long / edge_full - 1) < 0.01

# Atom 0 at 10 ps and the time at which its envelope reaches 1 percent
t_late = 10e-12
tau_late = omega_max * t_late
late_exact = lattice(0, tau_late)
late_envelope = np.sqrt(2 / (pi * tau_late))
late_formula = late_envelope * np.cos(tau_late - pi / 4)
assert abs(late_exact - late_formula) < 1e-3 * late_envelope
tau_percent = 2 / (pi * 0.01 ** 2)
cycle = np.linspace(tau_percent - pi / 2, tau_percent + pi / 2, 201)
percent_swing = max(abs(zone_sum(0, x)) for x in cycle)
assert abs(percent_swing / 0.01 - 1) < 2e-3

ps = 1e12
print(f"mass m = {mass_u:.1f} u = {m:.5e} kg")
print(f"spring constant K = {K:.1f} N/m")
print(f"spacing a = {a * 1e9:.2f} nm")
print(f"initial displacement d = {d * 1e12:.1f} pm")
print(f"omega_max = {omega_max:.5e} rad/s")
print(f"sound speed c = {c:.1f} m/s")
print(f"largest |lattice - Bessel|, u/d = {bessel_error:.1e}")
print(f"sound arrival at site {front_site}: tau = {tau_front:.3f}")
print(f"sound arrival at site {front_site}: t = {tau_front/omega_max*ps:.4f} ps")
print("profile at that time: site, lattice u/d, Airy u/d")
for n in (94, 96, 98, 100, 102, 104, 106):
    print(f"  {n:4d} {lattice(n, tau_front):9.5f} "
          f"{airy_front(n, tau_front):9.5f}")
print(f"largest Airy error, sites 94-106, u/d = {front_error:.1e}")
print(f"first zero of Ai': z1 = {z1:.5f}")
print(f"Ai(z1) = {ai_max:.5f}")
print(f"Ai(0) = {airy(0)[0]:.5f}")
print(f"crest at site {front_site}: tau, lattice = {tau_crest:.3f}")
print(f"crest delay in tau, lattice = {tau_crest - tau_front:.3f}")
print(f"crest delay in tau, formula = {delay_formula:.3f}")
print(f"crest delay, lattice = {(tau_crest-tau_front)/omega_max*ps:.4f} ps")
print(f"crest height u/d, lattice = {height:.5f}")
print(f"crest height u/d, formula = {height_formula:.5f}")
print(f"crest height, lattice = {height * d * 1e12:.4f} pm")
print(f"fitted power of crest height in n = {height_power:.4f}")
print(f"fitted power of crest delay in n = {delay_power:.4f}")
print(f"crest speed / c, sites 2000 to 4000 = {crest_speed / c:.5f}")
print(f"fitted power of atom-0 extrema in t = {local_power:.4f}")
print(f"atom 0 at {t_late * ps:.1f} ps: tau = {tau_late:.3f}")
print(f"atom 0 then: u/d, lattice = {late_exact:.6f}")
print(f"atom 0 then: u/d, formula = {late_formula:.6f}")
print(f"atom 0 then: envelope u/d = {late_envelope:.6f}")
print(f"envelope equals 0.01 at tau = {tau_percent:.1f}")
print(f"envelope equals 0.01 at t = {tau_percent/omega_max*ps:.1f} ps")
print(f"largest |u_0|/d within that half cycle = {percent_swing:.6f}")
print(f"zone division at tau = {tau_split:.0f}, long waves |ka| < 1 to 2:")
print(f"  site 0: all waves u/d = {centre_full:.6f}")
print(f"  site 0: long waves only u/d = {centre_long:.1e}")
print(f"  site 200: all waves u/d = {edge_full:.6f}")
print(f"  site 200: long waves only u/d = {edge_long:.6f}")
print("PASS")
```

It prints:

```
mass m = 50.0 u = 8.30270e-26 kg
spring constant K = 20.0 N/m
spacing a = 0.25 nm
initial displacement d = 5.0 pm
omega_max = 3.10410e+13 rad/s
sound speed c = 3880.1 m/s
largest |lattice - Bessel|, u/d = 3.4e-14
sound arrival at site 100: tau = 200.000
sound arrival at site 100: t = 6.4431 ps
profile at that time: site, lattice u/d, Airy u/d
    94  -0.03745  -0.03642
    96   0.08163   0.08142
    98   0.11435   0.11403
   100   0.07649   0.07649
   102   0.03410   0.03417
   104   0.01129   0.01132
   106   0.00294   0.00294
largest Airy error, sites 94-106, u/d = 1.0e-03
first zero of Ai': z1 = -1.01879
Ai(z1) = 0.53566
Ai(0) = 0.35503
crest at site 100: tau, lattice = 204.741
crest delay in tau, lattice = 4.741
crest delay in tau, formula = 4.729
crest delay, lattice = 0.1527 ps
crest height u/d, lattice = 0.11486
crest height u/d, formula = 0.11540
crest height, lattice = 0.5743 pm
fitted power of crest height in n = -0.3292
fitted power of crest delay in n = 0.3312
crest speed / c, sites 2000 to 4000 = 0.99917
fitted power of atom-0 extrema in t = -0.5000
atom 0 at 10.0 ps: tau = 310.410
atom 0 then: u/d, lattice = -0.007980
atom 0 then: u/d, formula = -0.007998
atom 0 then: envelope u/d = 0.045287
envelope equals 0.01 at tau = 6366.2
envelope equals 0.01 at t = 205.1 ps
largest |u_0|/d within that half cycle = 0.010000
zone division at tau = 400, long waves |ka| < 1 to 2:
  site 0: all waves u/d = -0.038825
  site 0: long waves only u/d = 1.3e-08
  site 200: all waves u/d = 0.060709
  site 200: long waves only u/d = 0.060728
PASS
```
